# Real transmission zeros under time reversal and their displacement by magnetic flux

Take three sites in a triangle. Site $L$ touches a left lead, site $R$ touches a right lead, and site 1 has energy $u$. Every bond has hopping $-v$, except that a flux through the triangle gives the hop from $L$ to $R$ the phase $e^{i\phi}$. Suppose a wave comes in from the left and nothing leaves on the right. Then the right lead is empty, so $\psi_R=0$, and the lattice equations at sites 1 and $R$ become

$$
(E-u)\psi_1=-v\psi_L,\qquad 0=-ve^{i\phi}\psi_L-v\psi_1 .
$$

The second gives $\psi_1=-e^{i\phi}\psi_L$. Inserting this in the first and dividing by $-\psi_L$ gives $(E-u)e^{i\phi}=v$, hence

$$
E=u+ve^{-i\phi}.
$$

Without flux the direct path and the path through site 1 cancel at the real energy $u+v$. With flux the solution moves around a circle in the complex energy plane. It is real again at $\phi=\pi$, but at no flux between 0 and $\pi$. No real energy then gives complete cancellation.

The origin and generality of the real zero need a careful statement. Time reversal does not guarantee that a zero exists, nor that every zero is real. It makes the zeros real or pairs them as complex conjugates, and this makes a simple real zero stable. The setting here is elastic, coherent transport of spinless electrons, with one open channel in each of two leads.

Let $a$ be the vector of incoming amplitudes and $b=Sa$ that of outgoing amplitudes, with

$$
S=\begin{pmatrix} r&t'\\ t&r'\end{pmatrix}.
$$

Here $t$ describes transmission from left to right and $t'$ the reverse. Choose each incoming lead wave to be the complex conjugate of the outgoing one. Time reversal then turns $b^*$ into the incoming and $a^*$ into the outgoing amplitudes, and it reverses the flux. Therefore $a^*=S(-\phi)b^*=S(-\phi)S(\phi)^*a^*$ for every $a$. Since $S$ is unitary, the inverse of $S^*$ is $S^T$, and

$$
S(-\phi)=S(\phi)^T,\qquad t(-\phi)=t'(\phi).
$$

Unitarity also says $S^\dagger=S^{-1}$. The upper right element of $S^\dagger$ is $t^*$, and that of the inverse of a two-by-two matrix is $-t'/\det S$. Thus

$$
t^*=-\frac{t'}{\det S}.
$$

At zero flux $t'=t$. Multiplication by $t$ gives

$$
\frac{t^2}{\det S}=-|t|^2 .
$$

Because $|\det S|=1$, write $\det S=e^{2i\theta}$ with $\theta(E)$ continuous. Then $t^2=-|t|^2e^{2i\theta}$, so

$$
t(E)=i e^{i\theta(E)}\tau(E),\qquad \tau(E)\ \text{real}.
$$

The vanishing of a complex number is normally two real conditions, and one adjustable energy cannot be expected to meet both. Here there is one condition, $\tau(E)=0$. If $\tau$ has opposite signs at two energies and no state decoupled from the leads lies between them, a sufficiently small change of the scatterer that respects time reversal leaves those signs opposite, and a zero remains between them. At a simple zero $\tau$ changes sign, so the phase of $t$ jumps by $\pi$.

With flux, the relation between $t^*$ and $t'$ still gives $|t|=|t'|$, and therefore the same transmission probability $T=|t|^2$ for $\phi$ and $-\phi$. In general it no longer fixes the phase of $t$ up to a sign. The protection by time reversal is lost, although this alone does not show where the zero goes. A spatial symmetry can take its place. The argument above needed only $t'=t$, and a rotation by $\pi$ that exchanges two identical leads leaves the flux unchanged and gives $t'(\phi)=t(\phi)$. In such a structure $\tau$ stays real at any flux, and simple zeros only move along the real axis.

To follow it, connect a finite region with Hamiltonian $H$ to two semi-infinite chains. Different sites $L$ and $R$ touch the leads with hopping $-c$, and the lead hopping is $-J$. Count lead sites $n=1,2,\ldots$ away from the region. With $E=-2J\cos k$ and $0<k<\pi$, the wave $e^{ikn}$ travels outward. For incidence from the left,

$$
\chi^L_n=e^{-ikn}+re^{ikn},\qquad \chi^R_n=te^{ikn}.
$$

At the first left lead site, $E\chi_1^L=-J\chi_2^L-c\psi_L$. The plane-wave expression continued to $n=0$ satisfies $E\chi_1^L=-J\chi_2^L-J\chi_0^L$. Comparison gives $J\chi_0^L=c\psi_L$, and the right lead works in the same way:

$$
1+r=\frac cJ\psi_L,\qquad t=\frac cJ\psi_R .
$$

Using the first relation to remove $r$,

$$
\chi_1^L=e^{-ik}+\left(\frac cJ\psi_L-1\right)e^{ik}
=-2i\sin k+\frac cJe^{ik}\psi_L,
$$

while $\chi_1^R=(c/J)e^{ik}\psi_R$. The equations inside the region are $(E-H)\psi=-c\chi_1^L|L\rangle-c\chi_1^R|R\rangle$. Moving the terms proportional to $\psi_L$ and $\psi_R$ to the left side gives

$$
(E-H-\Sigma)\psi=2ic\sin k\,|L\rangle,
$$

$$
\Sigma=-\frac{c^2}{J}e^{ik}\bigl(|L\rangle\langle L|+|R\rangle\langle R|\bigr).
$$

Solve for $\psi_R$ and use $t=(c/J)\psi_R$. Writing the inverse matrix element as a cofactor over a determinant,

$$
t=i\Gamma\frac{N}{D},\qquad \Gamma=\frac{2c^2}{J}\sin k,\qquad D=\det(E-H-\Sigma).
$$

The numerator $N$ is $(-1)^{L+R}$ times the determinant left after row $L$ and column $R$ are removed. The removed row contains the self-energy at $L$, and the removed column contains the one at $R$. Both disappear from $N$, which is the same polynomial as for the isolated region:

$$
\langle R|(E-H)^{-1}|L\rangle=\frac{N(E)}{\det(E-H)}.
$$

The leads affect the size of the transmission, but not the roots of $N$.

A real root of $N$ inside the lead band is a transmission zero provided $D\ne0$ there. Suppose instead that $D=0$. Then some nonzero vector $w$ obeys $(E-H-\Sigma)w=0$. Multiply by $w^\dagger$ and take the imaginary part. Since $H$ is Hermitian,

$$
\frac{c^2}{J}\sin k\left(|w_L|^2+|w_R|^2\right)=0 .
$$

The state $w$ therefore vanishes at both contacts and is decoupled from the leads. Its factor in $D$ may cancel the root of $N$. This happens in a uniform six-site ring with contacts on opposite sites: at $E=v$ both $N$ and $D$ vanish, yet the transmission computed next to that energy is 0.990. Such decoupled states are excluded below, except for one example at the end.

At zero flux a spinless Hamiltonian can be taken real, so $N$ has real coefficients and

$$
N(E^*)=N(E)^* .
$$

If $z$ is a root, so is $z^*$. Let $z_0$ be a simple real root, and change $H$ slightly while keeping it real. Because $\partial_EN\ne0$ at $z_0$, the implicit function theorem gives one nearby root. If it were complex, its conjugate would be a second nearby root, which is impossible. Hence it is real. As long as the roots stay at finite energies, a real root can leave the axis under such changes only after meeting another one. If the leading coefficient of $N$ passes through zero, roots can also run off to infinity and return as a conjugate pair, but they leave the lead band before doing so. This is the sense in which real zeros are generic.

Existence is a separate matter. For a uniform five-site chain with contacts at its ends, $N=v^4$, and there is no zero at all. A sufficient condition comes from the levels of the isolated region. With real eigenvectors $|n\rangle$ and nondegenerate levels $E_n$,

$$
\frac{N(E)}{\det(E-H)}=\sum_n\frac{a_n}{E-E_n},\qquad a_n=\langle R|n\rangle\langle n|L\rangle .
$$

Let $a_n$ and $a_{n+1}$ be nonzero. Just above $E_n$ the sum has the sign of $a_n$. Just below $E_{n+1}$ it has the sign of $-a_{n+1}$, because the denominator is negative. If the two weights have equal signs, the function changes sign between the levels and has an odd number of real zeros, counted with multiplicity. If the signs differ, the number is even, possibly zero. The rule was tested on 500 level intervals of random real Hamiltonians.

Now turn on the flux $\Phi$, with $\phi=2\pi\Phi/(h/e)$ placed on one bond. Moving the phase to other bonds changes the phases of the site states and multiplies $N$ by a phase factor, which leaves its roots alone. Since $H(-\phi)=H(\phi)^*$,

$$
N(E,-\phi)=N(E^*,\phi)^*,\qquad z(-\phi)=z(\phi)^* ,
$$

where $z(\phi)$ is the root that starts from a simple real $z_0$. Expand $z=z_0+z_1\phi+z_2\phi^2+\cdots$. The second relation requires $(-1)^mz_m=z_m^*$, so odd coefficients are imaginary and even ones real. Differentiating $N(z(\phi),\phi)=0$ at $\phi=0$ gives $z_1\partial_EN+\partial_\phi N=0$, or

$$
z(\phi)=z_0+i\kappa\phi+O(\phi^2),\qquad
\kappa=i\left.\frac{\partial_\phi N}{\partial_E N}\right|_{z_0,\,\phi=0}.
$$

The symmetry of $N$ makes $\partial_\phi N$ imaginary here, so $\kappa$ is real. Whenever $\kappa\ne0$, an arbitrarily small flux takes the zero off the real axis, in a direction set by the sign of the flux.

A six-site ring shows the rule and its exceptions. Number the sites 0 to 5, put the contacts at 0 and 2, and give site 1, which forms the short arm, the energy $u$. The other site energies are zero. The hopping is $-v$, with the hop from 0 to 5 equal to $-ve^{i\phi}$. Removing row 0 and column 2 from $E-H$ leaves

$$
N=\det\begin{pmatrix}
v&E-u&0&0&0\\
0&v&v&0&0\\
0&0&E&v&0\\
0&0&v&E&v\\
ve^{i\phi}&0&0&v&E
\end{pmatrix}.
$$

Expand along the first row. The entry $v$ multiplies $v(E^3-2v^2E)$, where the bracket is the determinant of the three-site long arm. The entry $E-u$ carries a minus sign and multiplies a minor equal to $-v^4e^{i\phi}$. Therefore

$$
N=A+e^{i\phi}B,\quad A=v^2(E^3-2v^2E),\quad B=v^4(E-u).
$$

For real $E$ the imaginary part is $B\sin\phi$. If $\phi$ is not a multiple of $\pi$, a real zero requires $B=0$, and then also $A=0$. Each arm's contribution must vanish separately. This means $E=u$ together with $u(u^2-2v^2)=0$, that is $u=0$ or $u=\pm\sqrt2\,v$. For every other $u$, such a flux removes all real zeros of this ring.

Take the round values $v=1$, $u=0.2$, $J=5$ and $c=1.5$ meV. At zero flux the condition $N=0$, divided by $v^2$, is

$$
E^3-v^2E-v^2u=0 .
$$

Its roots are $-0.879$, $-0.209$ and $1.088$ meV. The level weights, in order of energy, have signs $+,-,+,-,+,+$. The one equal neighbouring pair belongs to the levels at 1.067 and 2.037 meV, and the zero at 1.088 meV lies between them as required. The other two zeros lie between the levels at $-0.934$ and $1.000$ meV, whose weights have opposite signs. The rule allows that pair but does not guarantee it.

The pair can indeed be lost. A double root also needs $3E^2-v^2=0$. For positive $u$ it occurs at $E=-v/\sqrt3$, where

$$
u=\frac{E^3}{v^2}-E=-\frac{v}{3\sqrt3}+\frac{v}{\sqrt3}=\frac{2v}{3\sqrt3}=0.385\ \text{meV}.
$$

Beyond this value the two zeros form a conjugate pair. At $u=0.5$ meV they are at $-0.596\pm0.254i$ meV, although time reversal still holds.

Return to $u=0.2$ meV and follow the central zero. At $\phi=0$, $\partial_\phi N=iv^4(E-u)$ and $\partial_EN=v^2(3E^2-v^2)$, so

$$
\kappa=-\frac{v^2(z_0-u)}{3z_0^2-v^2}
=-\frac{-0.409}{-0.869}\ \text{meV}=-0.471\ \text{meV per radian}.
$$

At a flux of $0.01\,h/e$, $\phi=0.0628$ and the linear estimate of the imaginary part is $-0.0296$ meV. The computed zero is $-0.2055-0.0291i$ meV. At $0.05\,h/e$ the estimate is $-0.148$ meV, while the zero is at $-0.148-0.108i$ meV. The linear estimate is then 37% too large in magnitude, relative to the computed imaginary part. The third-order term reduces this error only from 0.040 to 0.028 meV, and the full series diverges at this flux. If $\phi$ is allowed to be complex, the central zero merges with its lower neighbour at $e^{i\phi}=1.25$, where $E=-0.5$ meV is a double root. The power series in $\phi$ therefore converges only for $|\phi|<\ln1.25=0.223$, and $0.05\,h/e$ lies beyond that limit. The other two zeros have also left the axis at both fluxes.

The displaced zero leaves a minimum of finite depth in the transmission. Near $z$, $N\simeq(E-z)\partial_EN$. Inserting this in $T=\Gamma^2|N/D|^2$ gives, to leading order,

$$
T\simeq C\left[(E-\operatorname{Re}z)^2+(\operatorname{Im}z)^2\right],\qquad
C=\Gamma^2\left|\frac{\partial_EN}{D}\right|^2,
$$

with $C$ taken at $z_0$ and $\phi=0$. The minimum is therefore $T_{\min}\simeq C\kappa^2\phi^2$. Here $C=0.0486$ meV$^{-2}$, and at $0.01\,h/e$

$$
T_{\min}\simeq0.04855\times(0.02959)^2=4.25\times10^{-5},
$$

against a computed $4.18\times10^{-5}$. At $0.05\,h/e$ the estimate is $1.06\times10^{-3}$ and the computed value $7.9\times10^{-4}$. Two errors partly offset each other. Using the actual imaginary part with the same $C$ would give $0.0486\times(0.108)^2=5.7\times10^{-4}$, which is too small, so the prefactor has changed as well.

The sign of the displacement appears in the phase of $t$. Write $E-z=x-iy$, with $y=\operatorname{Im}z$. As $x$ runs from large negative to large positive values, the phase of this factor rises by $\pi$ if $y>0$ and falls by $\pi$ if $y<0$. The sudden jump at zero flux has become a smooth change, half of which takes place between $x=-|y|$ and $x=|y|$. For real $E$, reversing the flux replaces $N$ by $N^*$. It leaves $D$ unchanged, because $H(-\phi)$ is the transpose of $H(\phi)$ and $\Sigma$ is diagonal. The phase of $N$ is thus odd in flux and that of $D$ even.

At $0.01\,h/e$, across a window of 0.3 meV on either side of $\operatorname{Re}z$, the phase of $t$ changes by $-2.35$ rad for positive flux and by $+3.40$ rad for negative flux. Half the sum, $0.53$ rad, is the part common to both directions and comes from $D$. Half the difference, $-2.87$ rad, comes from $N$. The central zero alone supplies $-2\arctan(0.3/0.0291)=-2.95$ rad. The remaining $0.07$ rad comes from the other two zeros, and the finite window explains why the central contribution is not the full $-\pi$.

For a ring of area $0.04\ \mu\text{m}^2$, one flux quantum $h/e$ corresponds to 103 mT, so $0.05\,h/e$ needs 5.17 mT. With $g=2$ the Zeeman splitting at that field is $6\times10^{-4}$ meV, far below the displacement of 0.108 meV. Neglecting the Zeeman effect is reasonable for these parameters. They are illustrative, however, and do not describe a particular device. Six sites on a regular hexagon of this area are $a=124$ nm apart, and with the GaAs mass $m=0.067\,m_e$ the kinetic estimate $\hbar^2/(2ma^2)$ of the hopping is only 0.04 meV. Temperature also fills the minimum. With the round values above, thermal averaging at 1 K raises the zero-flux minimum to about $1.4\times10^{-3}$. A flux of $0.05\,h/e$ still raises it visibly, to $3.3\times10^{-3}$, but $0.01\,h/e$ gives only about $1.6\times10^{-3}$. At 0.1 K the minima without flux and at $0.01\,h/e$ are $1.2\times10^{-5}$ and $5.4\times10^{-5}$, so the effect of the smaller flux is then clear. Spin-orbit coupling has been left out altogether.

The stability does not rest on the regularity of the ring. Twenty random real symmetric changes of $H$, with matrix elements of order 0.02 meV, kept the central zero: the largest minimum found was $8\times10^{-20}$, which reflects the finite energy tolerance of the minimum search. With the same changes and a flux of $0.05\,h/e$, no minimum was below $3.2\times10^{-4}$. In a network with an extra bond and two loops, a test also found the imaginary shifts linear and the real shifts quadratic at small flux.

There remain fluxes and structures for which real zeros survive. At half a flux quantum, $e^{i\phi}=-1$ and $H$ is real again. The ring's condition becomes $E^3-3v^2E+v^2u=0$, with real roots $-1.764$, $0.067$ and $1.698$ meV. At $u=0$,

$$
N=v^2E\left(E^2-2v^2+v^2e^{i\phi}\right),
$$

so the root at $E=0$ stays for every flux: both arm contributions vanish there. It gives a transmission zero unless $\phi$ is an odd multiple of $\pi$. At those fluxes a state on sites 1, 3 and 5 vanishes at both contacts, and near $E=0$ one has $N\simeq-3v^4E$ and $D\simeq6i(c^2/J)v^4E$. With $\Gamma=2c^2/J$ this gives $t\to-1$: the decoupled state cancels the root, and transmission is complete. The other two roots, $E=\pm v\sqrt{2-e^{i\phi}}$, leave the axis unless $\phi$ is a multiple of $\pi$. A small energy $u$ on the short arm lets the central root leave the axis at small flux, since it then has $\kappa\ne0$. The main computed values are collected in the numerical output below.

## Values computed for the example and the checks

```
Inputs v, u, J, c = 1.0, 0.2, 5.0, 1.5 meV
Ring area = 0.04 um^2
Field for one flux quantum = 103.39 mT
Level 1: -1.96969 meV; weight = 0.16186
Level 2: -1.00000 meV; weight = -0.25000
Level 3: -0.93429 meV; weight = 0.10382
Level 4: 1.00000 meV; weight = -0.25000
Level 5: 1.06716 meV; weight = 0.06335
Level 6: 2.03681 meV; weight = 0.17096
Zero 1, no flux: -0.87889 meV; kappa = 0.81900 meV/rad
Zero 2, no flux: -0.20915 meV; kappa = -0.47095 meV/rad
Zero 3, no flux: 1.08803 meV; kappa = -0.34805 meV/rad
Zeros merge at u = 0.38490 meV, E = -0.57735 meV
Zero 1, no flux, u=0.5 meV: -0.59574 -0.25443 i meV
Zero 2, no flux, u=0.5 meV: -0.59574 +0.25443 i meV
Zero 3, no flux, u=0.5 meV: 1.19149 +0.00000 i meV
Central zero: Gamma = 0.89980 meV
Central zero: C = 0.048551 meV^-2
Flux = 0.01 h/e: phi = 0.06283 rad, field = 1.034 mT
  zero 1 = -0.88326 +0.05092 i meV
  zero 2 = -0.20554 -0.02907 i meV
  zero 3 = 1.08879 -0.02185 i meV
  central minimum: E = -0.20526 meV, T = 4.1838e-05
  small-flux estimate of T_min = 4.2512e-05
Flux = 0.05 h/e: phi = 0.31416 rad, field = 5.170 mT
  zero 1 = -0.95926 +0.21511 i meV
  zero 2 = -0.14768 -0.10796 i meV
  zero 3 = 1.10694 -0.10715 i meV
  central minimum: E = -0.14295 meV, T = 7.8909e-04
  small-flux estimate of T_min = 1.0628e-03
Zeeman splitting, g=2, flux 0.05 h/e = 5.985e-04 meV
Phase window at flux 0.01 h/e = -0.50554 to 0.09446 meV
Phase change, positive flux = -2.34795 rad
Phase change, negative flux = 3.40151 rad
Difference, positive minus negative = -5.74946 rad
Half-flux real zeros = -1.76447, 0.06677, 1.69770 meV
u=0, E=0, flux 0.05 h/e: T = 1.9e-32
Opposite contacts, u=0, near E=v: T = 0.99000
Random level intervals checked = 500
Perturbed rings, no flux: largest T_min = 7.5e-20
Perturbed rings, flux 0.05 h/e: smallest T_min = 3.208e-04
```
